Counting the free internal coordinates of Pca2₁ HfO₂

**Problem**

The ferroelectric orthorhombic phase of HfO₂ has space group Pca2₁ and four formula units in its primitive cell. Its atoms form three symmetry-inequivalent sets, represented by one Hf atom and two oxygen atoms, O1 and O2, all in general positions. The cell lengths a, b, c are held fixed. How many independent internal coordinates does the structure have, and how many fully symmetric optical modes does it have at the zone centre?

Positions r = (x, y, z) are in fractions of the cell lengths, and the polar axis is along z. Modulo lattice translations, the operations are

g₁: (x, y, z)
g₂: (−x, −y, z + ½)
g₃: (x + ½, −y, z)
g₄: (−x + ½, y, z + ½)

Each has the form r → Wr + w, with W a diagonal matrix of signs and w a fractional translation.

**A tempting solution**

An atom in a general position has no coordinate fixed by symmetry. Hf, O1 and O2 therefore contribute three free numbers each:

3 × 3 = 9.

The other atoms follow from the operations. Nine numbers specify the crystal, so there are nine independent internal coordinates and, correspondingly, nine fully symmetric optical modes.

**Where it fails**

The number nine correctly counts the entries in the coordinate list. The faulty step is the assumption that different lists describe different crystals.

Take a model crystal AB₂ with this symmetry, where A plays the part of Hf, and B1 and B2 those of the oxygens. Its cell lengths are 5.00, 5.20 and 5.40 Å. These and the coordinates below are round model values, not HfO₂ data.

Listing 1:
A (0.05, 0.30, 0.10)
B1 (0.30, 0.05, 0.35)
B2 (0.20, 0.60, 0.30)

Listing 2:
A (0.05, 0.30, 0.25)
B1 (0.30, 0.05, 0.50)
B2 (0.20, 0.60, 0.45)

Three of the nine entries differ, each by 0.15. For every pair of the 12 atoms, compute the distance to the nearest periodic image. The largest difference between the two listings is 9 × 10⁻¹⁶ Å, which is rounding error. The crystal is the same and the origin has moved along z.

One might now subtract three, since a crystal can be translated in three directions. That would give six, which is also wrong. The origin freedom has to be worked out from the symmetry operations.

**Right solution**

*1. The list has nine entries.*

An atom in a special position would be left in place by some non-identity operation, up to a lattice vector n with integer components:

Wr + w = r + n.

For g₂ and g₄ the z component reads z + ½ = z + n_z, so n_z = ½. For g₃ the x component reads x + ½ = x + n_x, so n_x = ½. Neither is an integer, so Pca2₁ has no special positions.

If two operations sent an atom to the same site, the inverse of one followed by the other would leave an atom in place, which has just been excluded. Every set therefore contains four atoms. The 12 atoms form 12/4 = 3 sets, with one free triple each, giving nine entries.

*2. Which origin shifts are allowed?*

Let the new coordinates be r′ = r + t. The partner of r, at Wr + w, acquires the new coordinate

Wr + w + t = W(r′ − t) + w + t = Wr′ + w + (1 − W)t.

The operation keeps its listed form if (1 − W)t is a lattice vector. The three non-identity operations give

g₂: (1 − W)t = (2t_x, 2t_y, 0)
g₃: (1 − W)t = (0, 2t_y, 0)
g₄: (1 − W)t = (2t_x, 0, 0)

Thus t_x and t_y must be multiples of ½, while t_z is arbitrary. The steps along x and y relabel the crystal discretely and remove no continuous coordinate. There is one continuous origin freedom, along the polar axis.

*3. Remove it.*

A shift t along z acts on the list as

z_Hf → z_Hf + t, z_O1 → z_O1 + t, z_O2 → z_O2 + t,

with all x and y unchanged. Replace the three z values by

s = z_Hf, u₁ = z_O1 − z_Hf, u₂ = z_O2 − z_Hf.

This change of variables is invertible, since z_O1 = s + u₁ and z_O2 = s + u₂. The shift changes s and leaves u₁ and u₂ alone. The internal coordinates are therefore

x_Hf, y_Hf, x_O1, y_O1, x_O2, y_O2, u₁, u₂,

and their number is 9 − 1 = 8.

For the model crystal, listing 1 gives u₁ = 0.35 − 0.10 = 0.25 and u₂ = 0.30 − 0.10 = 0.20. Listing 2 gives u₁ = 0.50 − 0.25 = 0.25 and u₂ = 0.45 − 0.25 = 0.20. All eight numbers agree.

*4. Show that no further coordinate is redundant.*

Suppose a small change of the nine entries leaves every interatomic distance unchanged to first order. Let d be the fractional vector between two atoms and δd its change. Adding a lattice vector n gives the distance to a periodic image. With a₁, a₂, a₃ = a, b, c, the condition is

Σₖ aₖ²(dₖ + nₖ) δdₖ = 0 for every n.

Subtract the equation for n = 0 from the equation in which n is one unit along direction k. What remains is aₖ² δdₖ = 0. Hence δd = 0 for every pair.

Apply this first to an atom and its g₂ partner. Their difference is

(x, y, z) − (−x, −y, z + ½) = (2x, 2y, −½),

so 2δx = 2δy = 0 for each of the three sets. Next apply it to the representatives of different sets, which gives δz_Hf = δz_O1 = δz_O2. The common z shift is the one remaining solution, so the eight coordinates are independent.

The model crystal shows the same thing numerically. Differentiate all squared distances, including those to neighbouring cells, with respect to the nine entries, and find the singular values of the resulting matrix. Relative to the largest, the eighth is 0.69 and the ninth is 6 × 10⁻¹⁶, zero to rounding. The value 0.69 depends on which periodic images are included (nearest images alone give 0.46); the zero does not. The direction belonging to the ninth is (0, 0, 1) for each of A, B1 and B2.

**Why three must not be subtracted**

Increase the x entry of one representative by δ. In the order g₁ to g₄, its four atoms move along x by

(δ, −δ, δ, −δ).

A rigid translation along x would instead be (δ, δ, δ, δ). Changing all the x entries together therefore distorts the crystal. In the model, adding 0.15 to all three x entries changes some nearest-image distance by as much as 0.74 Å. Adding 0.50 changes none beyond rounding, in agreement with the discrete shift found above.

Along y the pattern is (δ, −δ, −δ, δ), again not a translation. Along z every W has the sign +1, so the pattern is (δ, δ, δ, δ) for each set. If all three sets share the same δ, the whole crystal translates. If B1 alone is raised by 0.15, the largest distance change is 0.56 Å: a relative z displacement is physical.

**The same count in modes**

The 12 atoms have 36 displacement components. A non-identity operation leaves no atom on its own site, so it contributes nothing to the trace. In the order g₁ to g₄ the characters are (36, 0, 0, 0). The irreducible representations of the point group mm2 have the characters below, where B1 and B2 are symmetry labels and not the atoms of the model crystal:

A1: (1, 1, 1, 1)
A2: (1, 1, −1, −1)
B1: (1, −1, 1, −1)
B2: (1, −1, −1, 1)

Each therefore occurs 36 × 1/4 = 9 times. The signs in W show that translations along z, x and y belong to A1, B1 and B2 respectively. Removing one from each of these gives

Γ_optical = 8A1 + 9A2 + 8B1 + 8B2,

or 33 modes. The answer to the second question is eight A1 optical modes, which, apart from a rigid translation along z, span the same distortions as the eight internal coordinates.

A spring model makes the zero modes visible. Join the atoms of the model crystal by central springs of stiffness k₀ exp(−r/r₀), with k₀ = 20 eV/Å², r₀ = 1 Å and a cutoff of 6 Å. Diagonalizing the zone-centre force-constant matrix gives one zero eigenvalue in each of A1, B1 and B2, and none in A2. The lowest nonzero A1 eigenvalue is 6.5 eV/Å², well separated from zero. Its size belongs to this spring model and says nothing about the stiffness of HfO₂.

**What changes with symmetry**

The argument extends to any space group. Continuous origin shifts satisfy (1 − W)t = 0 for every W, so one subtracts the number of independent directions left unchanged by all the operations.

In nonpolar Pbca, inversion has W = −1 and requires 2t to be a lattice vector. No continuous shift survives, and three general-position atoms keep all nine coordinates. With the same cell lengths and representative triples, but the Pbca operations, the ninth relative singular value becomes 0.64 instead of zero. The exact figure depends on which periodic images are included, but it is far from zero. This control is geometric only: it places 24 atoms in the same cell, with the closest pair 0.37 Å apart, and is not a plausible crystal.

At the other extreme, describe the 12-atom cell without any symmetry beyond lattice translations. All three directions are then free, and 36 − 3 = 33 coordinates remain, equal to the total number of optical modes.

If the cell may also relax, a, b and c add three parameters, for 8 + 3 = 11. The angles stay at 90° because the sign changes in W reverse the scalar product of any two different cell axes, which must therefore vanish.

**Using the eight coordinates**

Without an external potential that fixes positions in space, the energy obeys

E(z_Hf + t, z_O1 + t, z_O2 + t) = E(z_Hf, z_O1, z_O2)

at fixed x and y. Differentiating at t = 0 gives

∂E/∂z_Hf + ∂E/∂z_O1 + ∂E/∂z_O2 = 0.

One may therefore hold z_Hf fixed during a relaxation. Once the other two derivatives vanish, the derivative for Hf vanishes too, so the constraint does not bias the structure. In a calculation that evaluates the energy on a fixed real-space or FFT grid, the invariance holds only up to the grid error (the egg-box effect), so a small residual derivative on Hf can remain until the grid is converged.

The displacement of a single atom along z, however, depends on the origin convention. Raise B1 by 0.03 relative to A and B2. With z_A = 0, the changes for A, B1 and B2 are

(0, 0.03, 0).

With the mean of the three z values held at zero, subtract 0.03/3 = 0.01 from each:

(−0.01, 0.02, −0.01).

A appears stationary in one description and displaced in the other. The change of z_B1 − z_A is 0.03 in both. Comparisons of polar displacements between two structures should therefore use such differences, or state the common origin convention. The differences remove only the continuous shift. Choosing the g₂ or g₄ partner as the representative of a set changes a difference by ½, and reversing the polar axis changes its sign, so the representatives and the sense of the axis must also be matched.
